# How an O2 reference-energy error shifts the predicted surface-oxidation onset: a program that tests the result

```python
"""
Result under test: if the O2 reference energy is too high by delta per O atom,
the predicted equilibrium O2 pressure for the onset of surface oxidation is
multiplied by exp(-2 delta / kT).

Symbols: T temperature (K); K_EV Boltzmann constant (eV/K); p O2 pressure (Pa
internally, Torr in print); BINDING zero-temperature energy per adsorbed O
relative to half an O2 molecule (eV); DELTA reference error per O atom (eV).
The surface is a model with rough parameters of the order found for platinum.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

K_EV = const.k / const.e
TORR = const.torr
MASS = 32.0 * const.atomic_mass      # O2 molecule
BOND = 1.2e-10                       # rough O2 bond length, m
GAS_QUANTUM = 0.2                    # rough O2 vibrational quantum, eV
BINDING = -1.2
SURFACE_QUANTUM = 0.05               # each of three modes of adsorbed O, eV
SITE_DENSITY = 15e18                 # sites per m^2
COVERAGE = 0.25
DELTA = 0.2
TEMPERATURES = (600.0, 1000.0)
ROT_B = const.hbar**2 / (2 * (MASS / 4) * BOND**2) / const.e


def wavelength(T):
    return const.h / np.sqrt(2 * np.pi * MASS * const.k * T)


def internal_closed(T):
    kt = K_EV * T
    return 3 * kt / (2 * ROT_B) / (1 - np.exp(-GAS_QUANTUM / kt))


def internal_levels(T):
    """Sum over allowed odd rotational levels and vibrational levels."""
    kt = K_EV * T
    j = np.arange(1, 402, 2)
    rotation = np.sum((2*j + 1) * np.exp(-ROT_B * j * (j + 1) / kt))
    vibration = np.sum(np.exp(-GAS_QUANTUM * np.arange(100) / kt))
    return 3 * rotation * vibration


def surface_free_energy(T, quantum=SURFACE_QUANTUM):
    kt = K_EV * T
    return 3 * kt * np.log(1 - np.exp(-quantum / kt))


def oxygen_potential(T, p, error=0.0):
    """Chemical potential per O; error is the reference error per atom."""
    density_ratio = const.k * T / (p * wavelength(T)**3)
    return error - 0.5 * K_EV * T * np.log(density_ratio * internal_closed(T))


def onset_pressure(T, binding=BINDING):
    kt = K_EV * T
    prefactor = const.k * T * internal_closed(T) / wavelength(T)**3
    return prefactor * np.exp(2 * (binding + surface_free_energy(T)) / kt)


# All occupations of a periodic 3 x 4 lattice, with neighbour pairs counted.
SITES = 12
OCC = ((np.arange(2**SITES)[:, None] >> np.arange(SITES)) & 1).reshape(-1, 3, 4)
ATOMS = OCC.sum(axis=(1, 2))
PAIRS = sum((OCC * np.roll(OCC, 1, axis=a)).sum(axis=(1, 2)) for a in (1, 2))


def closed_system_pressure(T, target, molecule_energy=0.0, repulsion=0.0):
    """Pressure at a target coverage from a canonical sum over dissociations."""
    kt = K_EV * T
    total = 10**6                    # O2 molecules in the closed system
    n = np.arange(SITES // 2 + 1)    # molecules dissociated on the lattice
    boltzmann = np.exp(-repulsion * PAIRS / kt)
    log_w = np.log([boltzmann[ATOMS == 2*i].sum() for i in n])
    log_count = np.array([np.sum(np.log(total - np.arange(i))) for i in n])
    modes = np.sum(np.exp(-SURFACE_QUANTUM * np.arange(2000) / kt))**3
    log_atom = -BINDING / kt + np.log(modes)
    q_internal = internal_levels(T)

    def mean_dissociated(log_p):
        volume = total * const.k * T / np.exp(log_p)
        log_q = np.log(volume / wavelength(T)**3 * q_internal)
        log_q -= molecule_energy / kt
        weight = log_w + 2 * n * log_atom - n * log_q + log_count
        weight = np.exp(weight - weight.max())
        return np.sum(n * weight) / np.sum(weight)

    root = brentq(lambda x: 2 * mean_dissociated(x) / SITES - target,
                  -90, 50, xtol=1e-12)
    return np.exp(root) * (1 - mean_dissociated(root) / total)


def phase_boundaries(T, gas_error=0.0, surface_error=0.0):
    """ln p at each change of the stable phase, from a pressure scan."""
    log_p = np.linspace(-60, 60, 40001)
    counts = np.array([0, 1, 2, 4])
    energies = np.array([0.0, -1.2, -2.2, -3.6]) + counts * surface_error
    mu = oxygen_potential(T, np.exp(log_p), gas_error)
    free = (energies + counts * surface_free_energy(T))[:, None]
    free = free - counts[:, None] * mu
    stable = np.argmin(free, axis=0)
    change = np.nonzero(np.diff(stable))[0]
    return log_p[change], log_p[1] - log_p[0]


def arrival_rate(T, p):
    return p / np.sqrt(2 * np.pi * MASS * const.k * T)


print("INPUTS (rough model values)")
print(f"reference error per O atom: {DELTA:.2f} eV")
print(f"binding energy per O: {BINDING:.2f} eV")
print(f"surface vibrational quantum (3 modes): {SURFACE_QUANTUM:.3f} eV")
print(f"O2 vibrational quantum: {GAS_QUANTUM:.2f} eV")
print(f"O2 bond length: {BOND*1e9:.2f} nm")
print(f"O2 rotational constant B: {ROT_B*1e3:.4f} meV")
print(f"site density: {SITE_DENSITY*1e-18:.0f} per nm^2")
print(f"ordered-layer coverage: {COVERAGE:.2f}")

for T in TEMPERATURES:
    kt = K_EV * T
    factor = np.exp(2 * DELTA / kt)

    # Translational levels in a one-micrometre box.
    box = 1e-6
    level = np.arange(1, int(10 * box / wavelength(T)))
    unit = const.h**2 / (8 * MASS * box**2) / (const.k * T)
    box_sum = np.sum(np.exp(-unit * level.astype(float)**2))
    assert abs(box_sum * wavelength(T) / box - 1) < 1e-4
    # Classical rotation is accurate to order B/kT.
    assert abs(internal_levels(T) / internal_closed(T) - 1) < 3e-3
    mode_sum = np.sum(np.exp(-SURFACE_QUANTUM * np.arange(2000) / kt))
    assert abs(-3*kt*np.log(mode_sum) - surface_free_energy(T)) < 1e-10

    # Independent sites at half filling have the ordered-layer onset pressure.
    p_true = onset_pressure(T)
    p_half = closed_system_pressure(T, 0.5)
    assert abs(p_half / p_true - 1) < 5e-3

    # Both error signs, with and without lateral repulsion.
    for repulsion in (0.0, 0.1):
        base = closed_system_pressure(T, COVERAGE, 0.0, repulsion)
        high = closed_system_pressure(T, COVERAGE, 2*DELTA, repulsion)
        low = closed_system_pressure(T, COVERAGE, -2*DELTA, repulsion)
        assert abs(base / high / factor - 1) < 1e-6
        assert abs(low / base / factor - 1) < 1e-6
    decade_error = kt * np.log(10) / 2
    decade = closed_system_pressure(T, COVERAGE, -2*decade_error, 0.1) / base
    assert abs(decade - 10) < 1e-5
    per_molecule = base / closed_system_pressure(T, COVERAGE, DELTA, 0.1)
    assert abs(per_molecule**2 / factor - 1) < 1e-6

    # All boundaries shift together; equal surface errors cancel the shift.
    edge, step = phase_boundaries(T)
    moved, _ = phase_boundaries(T, gas_error=DELTA)
    cancelled, _ = phase_boundaries(T, DELTA, DELTA)
    assert len(edge) == len(moved) == len(cancelled) == 3
    assert np.max(np.abs(moved - edge + np.log(factor))) < 2 * step
    assert np.max(np.abs(cancelled - edge)) < 2 * step
    assert abs(edge[0] - np.log(p_true)) < 2 * step

    p_low = onset_pressure(T, BINDING - DELTA)
    p_high = onset_pressure(T, BINDING + DELTA)
    shifted_T = brentq(lambda t: BINDING - DELTA + surface_free_energy(t)
                       - oxygen_potential(t, p_true), T, 2.5 * T)

    # Effects outside the ordered-layer, ideal-gas equilibrium model.
    disorder = closed_system_pressure(T, COVERAGE) / p_half
    assert abs(disorder / (COVERAGE / (1-COVERAGE))**2 - 1) < 5e-3
    softer = surface_free_energy(T, 0.8 * SURFACE_QUANTUM)
    softening = np.exp(2 * (softer - surface_free_energy(T)) / kt)
    molecular_volume = 0.05e-27      # rough excluded volume, m^3
    nonideal = p_high * molecular_volume / (const.k * T)
    speed = np.sqrt(const.k * T / MASS)
    mean_normal = speed * quad(lambda u: u * np.exp(-u*u/2)
                               / np.sqrt(2*np.pi), 0, np.inf)[0]
    flux = p_true / (const.k * T) * mean_normal
    assert abs(flux / arrival_rate(T, p_true) - 1) < 1e-7
    fill_true = COVERAGE * SITE_DENSITY / (2 * arrival_rate(T, p_true))
    fill_low = COVERAGE * SITE_DENSITY / (2 * arrival_rate(T, p_low))

    print(f"AT {T:.0f} K")
    print(f"kT: {kt:.5f} eV")
    print(f"exponent 2 delta/kT: {2*DELTA/kt:.3f}")
    print(f"pressure factor: {factor:.1f}")
    print(f"decades of pressure: {np.log10(factor):.2f}")
    print(f"factor if error is per molecule: {per_molecule:.2f}")
    print(f"error per atom for one decade: {decade_error:.4f} eV")
    print(f"gas potential per O at 1 atm: "
          f"{oxygen_potential(T, const.atm):.3f} eV")
    print(f"surface vibrational free energy: {surface_free_energy(T):.3f} eV")
    print(f"true model onset: {p_true/TORR:.3e} Torr")
    print(f"onset, O2 too high in energy: {p_low/TORR:.3e} Torr")
    print(f"onset, O2 too low in energy: {p_high/TORR:.3e} Torr")
    print(f"onset T at true p, O2 too high: {shifted_T:.0f} K")
    print(f"disordered/ordered onset pressure, no repulsion: {disorder:.3f}")
    print(f"pressure factor, modes 20% softer: {softening:.3f}")
    print(f"gas non-ideality at highest onset: {nonideal:.1e}")
    print(f"minimum fill time at true onset: {fill_true:.2e} s")
    print(f"minimum fill time at too-low onset: {fill_low:.2e} s")

print("done: every assertion held")
```

It prints:

```
INPUTS (rough model values)
reference error per O atom: 0.20 eV
binding energy per O: -1.20 eV
surface vibrational quantum (3 modes): 0.050 eV
O2 vibrational quantum: 0.20 eV
O2 bond length: 0.12 nm
O2 rotational constant B: 0.1814 meV
site density: 15 per nm^2
ordered-layer coverage: 0.25
AT 600 K
kT: 0.05170 eV
exponent 2 delta/kT: 7.736
pressure factor: 2290.1
decades of pressure: 3.36
factor if error is per molecule: 47.85
error per atom for one decade: 0.0595 eV
gas potential per O at 1 atm: -0.610 eV
surface vibrational free energy: -0.074 eV
true model onset: 5.330e-09 Torr
onset, O2 too high in energy: 2.327e-12 Torr
onset, O2 too low in energy: 1.221e-05 Torr
onset T at true p, O2 too high: 700 K
disordered/ordered onset pressure, no repulsion: 0.111
pressure factor, modes 20% softer: 0.431
gas non-ideality at highest onset: 9.8e-12
minimum fill time at true onset: 1.39e+02 s
minimum fill time at too-low onset: 3.18e+05 s
AT 1000 K
kT: 0.08617 eV
exponent 2 delta/kT: 4.642
pressure factor: 103.7
decades of pressure: 2.02
factor if error is per molecule: 10.18
error per atom for one decade: 0.0992 eV
gas potential per O at 1 atm: -1.098 eV
surface vibrational free energy: -0.212 eV
true model onset: 5.142e-01 Torr
onset, O2 too high in energy: 4.957e-03 Torr
onset, O2 too low in energy: 5.334e+01 Torr
onset T at true p, O2 too high: 1172 K
disordered/ordered onset pressure, no repulsion: 0.111
pressure factor, modes 20% softer: 0.360
gas non-ideality at highest onset: 2.6e-05
minimum fill time at true onset: 1.86e-06 s
minimum fill time at too-low onset: 1.93e-04 s
done: every assertion held
```
